\section*{Well depths of a model ion from quantum defects}

\subsection*{Premises and conventions}

Hartree atomic units are used: lengths are in bohr and energies in hartree. Energies of the free ion are counted from the electron at infinite separation. One electron moves in the field of a closed-shell ion of charge $Z$, and $u(r)$ denotes $r$ times its radial function.

\begin{enumerate}
\item For $r\ge R$ the ion acts as the potential $-Z/r$. For $r<R$ its action conserves $l$ and is such that, at each energy $E$, the solution regular at $r=0$ is real and unique up to a factor.
\item The model replaces the ion by
\begin{equation}
V_l(r)=\begin{cases}-A_l(E), & r<R,\\ -Z/r, & r>R.\end{cases}
\label{pot}
\end{equation}
\item Energies are negative, $E=-Z^2/(2\nu^2)$ with $\nu>l$, and $\rho=2Zr/\nu$.
\item The solution has no zero at $r=R$. Of the possible depths, the one whose interior function has no node in $0<r<R$ is taken.
\end{enumerate}

\subsection*{Statement}

Let $j_l$ be the spherical Bessel function and write
\begin{equation}
q=\kappa^2R^2=2R^2(E+A_l),\qquad
\Lambda_l(q)=\left[\frac{r}{u}\frac{du}{dr}\right]_{r=R},\quad u=r\,j_l(\kappa r).
\label{lam}
\end{equation}

\textbf{(a) Depth at a term.} A term with quantum defect $\delta_l$ has $\nu=n-\delta_l$. Its depth follows from
\begin{equation}
\Lambda_l(q)=\left[\frac{\rho}{W}\frac{dW}{d\rho}\right]_{\rho=2ZR/\nu},\qquad W=W_{\nu,\,l+1/2}(\rho),\qquad
A_l=\frac{q}{2R^2}-E .
\label{match}
\end{equation}
This equation has one solution $q$ on the nodeless branch.

\textbf{(b) Depth between and below the terms.} At a general energy the Whittaker function is replaced by
\begin{equation}
u_\delta=\cos(\pi\delta_l)\,f-\sin(\pi\delta_l)\,g,
\label{ud}
\end{equation}
with the Coulomb functions $f$ and $g$ of \eqref{fw} and \eqref{g}. If $\delta_l(E)$ is analytic on an energy interval, so is $A_l(E)$.

\textbf{(c) Linear extrapolation.} The straight line through two terms $E_1,E_2$,
\begin{equation}
A_l^{\rm lin}(E)=A_l(E_1)+\frac{A_l(E_2)-A_l(E_1)}{E_2-E_1}\,(E-E_1),
\label{line}
\end{equation}
differs from $A_l(E)$ by
\begin{equation}
A_l(E)-A_l^{\rm lin}(E)=\tfrac12A_l''(\xi)\,(E-E_1)(E-E_2),
\label{rem}
\end{equation}
where $\xi$ lies in the smallest interval containing $E,E_1,E_2$.

\textbf{(d) Fermi level.} If the surroundings of the ion in a metal add a constant potential $U$ for $r<R$, the depth for electrons at the Fermi energy $E_F$ is $A_l(\varepsilon)$ with $\varepsilon=E_F-U$.

\subsection*{Proof: the interior function}

For $r<R$ the radial equation is
\begin{equation}
u''+\left[\kappa^2-\frac{l(l+1)}{r^2}\right]u=0,\qquad \kappa^2=2(E+A_l).
\label{in}
\end{equation}
Its regular solution is $r\,j_l(\kappa r)$. For $\kappa^2<0$ the same power series, freed of the constant factor $\kappa^l$, gives a real solution, so $\Lambda_l$ is defined for both signs of $q$. With $y=\sqrt q$ the cases needed below are
\begin{equation}
\Lambda_0=y\cot y,\qquad
\Lambda_1=\frac{y^2\sin y}{\sin y-y\cos y}-1,
\label{lam01}
\end{equation}
obtained from $u\propto\sin\kappa r$ and $u\propto \sin(\kappa r)/(\kappa r)-\cos\kappa r$.

To see how $\Lambda_l$ depends on $q$, let $v=\partial u/\partial(\kappa^2)$. Differentiating \eqref{in} gives $v''+[\kappa^2-l(l+1)/r^2]v=-u$. Hence $(uv'-u'v)'=-u^2$. The bracket vanishes at $r=0$, so integration to $R$ and division by $u(R)^2$ yield
\begin{equation}
\frac{\partial}{\partial(\kappa^2)}\frac{u'(R)}{u(R)}=-\frac{1}{u(R)^2}\int_0^Ru^2\,dr .
\end{equation}
Multiplication by $R$ and $d(\kappa^2)=dq/R^2$ turn this into
\begin{equation}
\frac{d\Lambda_l}{dq}=-\frac{1}{R\,u(R)^2}\int_0^Ru^2\,dr<0 .
\label{mono}
\end{equation}
Let $q_1$ be the square of the first positive zero of $j_l$. For $q<q_1$ the interior function has no node in $0<r\le R$. As $q\to-\infty$ it grows exponentially and $\Lambda_l\sim\sqrt{-q}\to+\infty$. As $q\to q_1$ from below, $u(R)\to0$ through positive values while $u'(R)<0$, so $\Lambda_l\to-\infty$. By \eqref{mono} $\Lambda_l$ therefore takes each real value once on $q<q_1$. This proves that the depth exists and is unique on the nodeless branch.

\subsection*{Proof: the exterior function and the quantum defect}

For $r>R$ the equation is $u''+[2E+2Z/r-l(l+1)/r^2]u=0$. Insert $2E=-Z^2/\nu^2$, change to $\rho$ and divide by $(2Z/\nu)^2$:
\begin{equation}
\frac{d^2u}{d\rho^2}+\left[-\frac14+\frac{\nu}{\rho}-\frac{l(l+1)}{\rho^2}\right]u=0 .
\label{whit}
\end{equation}
This is Whittaker's equation with second index $l+\frac12$. Its decaying solution is
\begin{equation}
W_{\nu,\,l+1/2}(\rho)=\rho^{l+1}e^{-\rho/2}\,\mathcal U(l+1-\nu,\,2l+2,\,\rho)\sim\rho^{\nu}e^{-\rho/2}\quad(\rho\to\infty),
\end{equation}
where $\mathcal U$ is Kummer's second function. With Kummer's first function $M$ define
\begin{equation}
f=\frac{(-1)^{l+1}}{(2l+1)!}\,\rho^{l+1}e^{-\rho/2}M(l+1-\nu,\,2l+2,\,\rho),\qquad
w=\frac{W_{\nu,\,l+1/2}(\rho)}{\Gamma(\nu+l+1)} .
\label{fw}
\end{equation}

\emph{Integer $\nu$.} Let $\nu=m$ be an integer above $l$ and $p=m-l-1$. Then $M$ is a polynomial of degree $p$ with leading term $(-1)^p\rho^p(2l+1)!/(m+l)!$. Thus $f$ decays and is proportional to $w$. Comparing $f\sim(-1)^{l+1+p}\rho^me^{-\rho/2}/(m+l)!$ with $w\sim\rho^me^{-\rho/2}/(m+l)!$ gives $w=(-1)^mf$.

\emph{The second function.} Set
\begin{equation}
g=\frac{w-\cos(\pi\nu)\,f}{\sin(\pi\nu)},\qquad\text{so that}\qquad w=\cos(\pi\nu)\,f+\sin(\pi\nu)\,g .
\label{g}
\end{equation}
At fixed $r>0$ both $f$ and $w$ are analytic in $\nu>l$. The numerator of $g$ vanishes at every integer $\nu>l$, where the denominator has a simple zero. Hence $g$, defined there by its limit, is analytic in $\nu>l$, and so in the corresponding energies.

\emph{Independence.} The Wronskian of Kummer's functions, $M\,\mathcal U'-M'\,\mathcal U=-\Gamma(b)\rho^{-b}e^{\rho}/\Gamma(a)$ with $a=l+1-\nu$ and $b=2l+2$, gives
\begin{equation}
f\frac{dw}{d\rho}-\frac{df}{d\rho}w=\frac{(-1)^l}{\Gamma(\nu+l+1)\Gamma(l+1-\nu)}
=\frac{\sin(\pi\nu)}{\pi}\,\frac{\Gamma(\nu-l)}{\Gamma(\nu+l+1)},
\end{equation}
the last step by the reflection formula of the gamma function. Division by $\sin(\pi\nu)$, and continuity at integers, give
\begin{equation}
f\frac{dg}{d\rho}-\frac{df}{d\rho}g=\frac{\Gamma(\nu-l)}{\pi\,\Gamma(\nu+l+1)}\equiv C>0 .
\label{C}
\end{equation}
So $f$ and $g$ span all exterior solutions, and the ion's own solution can be written as \eqref{ud} up to a factor. This defines $\delta_l(E)$ up to an added integer, which changes at most the sign of $u_\delta$ and leaves its logarithmic derivative as it is.

\emph{Terms.} A bound state occurs when $u_\delta$ is proportional to $w$, that is, when their Wronskian vanishes. From \eqref{ud}, \eqref{g} and \eqref{C},
\begin{equation}
w\frac{du_\delta}{d\rho}-\frac{dw}{d\rho}u_\delta=-C\sin\bigl[\pi(\nu+\delta_l)\bigr].
\label{quant}
\end{equation}
It vanishes when $\nu+\delta_l=n$ is an integer, which is the series formula $\nu=n-\delta_l$. At these energies $u_\delta$ and $W$ have the same logarithmic derivative. Continuity of $u$ and $u'$ at $R$ then gives \eqref{match}; both sides are the scale-free quantity $r\,u'/u$. The joined function vanishes at $r=0$, decays at infinity and solves the equation of \eqref{pot} on each side, so the term energy is an eigenvalue of the model. This proves (a).

\subsection*{Proof: smoothness, slope and extrapolation}

Let $\Lambda^\delta(E)$ be the value of $r\,u_\delta'/u_\delta$ at $R$. The depth at a general energy satisfies
\begin{equation}
\Lambda_l\bigl(2R^2[E+A_l(E)]\bigr)=\Lambda^\delta(E).
\label{gen}
\end{equation}
If $\delta_l(E)$ is analytic, $\Lambda^\delta$ is analytic, because $f$ and $g$ are and $u_\delta(R)\ne0$. Since $d\Lambda_l/dq\neq0$ by \eqref{mono}, the implicit function theorem makes $A_l(E)$ analytic, which proves (b). Differentiating \eqref{gen} gives the slope
\begin{equation}
\frac{dA_l}{dE}=-1+\frac{1}{2R^2}\,\frac{d\Lambda^\delta/dE}{d\Lambda_l/dq}.
\label{slope}
\end{equation}
An analytic function is twice continuously differentiable, so the remainder theorem of linear interpolation yields \eqref{rem}. The departure of the depth from the line is set by $A_l''$ and by the product of the distances to the two terms. This proves (c).

For (d), take the ion in the metal at energy $E_F$. For $r<R$ its equation contains the added constant $U$, and $E_F$ and $U$ enter as the difference $E_F-U$. The regular solution inside is therefore that of the free ion at $\varepsilon=E_F-U$, and so is its logarithmic derivative at $R$. The well of depth $A_l(\varepsilon)$ raised by the same $U$ has $\kappa^2=2[\varepsilon+A_l(\varepsilon)]$ and reproduces this derivative.

\subsection*{Numerical illustration: a model of the Na I s and p series}

The ion has $Z=1$, and the valence series start at $n=3$ for both $l=0$ and $l=1$. The other parameters are assumed values of a sodium-like model, so the results belong to the model. The assumed radius is $R=3$ bohr, and the assumed defects, with $E$ in hartree, are
\begin{equation}
\delta_0=1.35+(-0.13)\,E,\qquad \delta_1=0.85+(-0.25)\,E .
\end{equation}
For the metal, $E_F=-0.1$ hartree and $U=0.1$ hartree are assumed, so $\varepsilon=-0.20$ hartree.

First, $\nu=n-\delta_l(E)$ with $E=-Z^2/(2\nu^2)$ is solved for $\nu$. Then $W$ is evaluated for non-integer $\nu$ from the logarithmic series of Kummer's function,
\begin{align}
\mathcal U={}&\frac{1}{\Gamma(-l-\nu)}\sum_{k=0}^{\infty}\frac{(a)_k\,\rho^k}{k!\,(2l+1+k)!}\bigl[\ln\rho+\psi(a+k)-\psi(1+k)-\psi(2l+2+k)\bigr]\nonumber\\
&+\frac{1}{\Gamma(a)}\sum_{k=1}^{2l+1}\frac{(k-1)!\,(\nu-l+k)_{2l+1-k}}{(2l+1-k)!}\,\rho^{-k},\qquad a=l+1-\nu,
\end{align}
where $(a)_k=\Gamma(a+k)/\Gamma(a)$, $\psi$ is the digamma function and the first sum is taken through $k=40$. Equations \eqref{match} and \eqref{lam01} then give $\kappa R$ and the depth:

\begin{center}
\begin{tabular}{lcccc}
term & $\nu$ & $E$ (hartree) & $\kappa R$ & $A_l$ (hartree)\\
\hline
3s & 1.625 & −0.1893 & 1.442 & 0.3047\\
4s & 2.641 & −0.07170 & 1.909 & 0.2742\\
5s & 3.645 & −0.03763 & 2.018 & 0.2638\\
3p & 2.122 & −0.1110 & 2.057 & 0.3460\\
4p & 3.137 & −0.05080 & 2.291 & 0.3424\\
5p & 4.143 & −0.02913 & 2.368 & 0.3408
\end{tabular}
\end{center}

The lines through the terms $n=3$ and $n=4$ have slopes −0.260 for s and −0.0590 for p. At the energies of the terms $n=5$ they give 0.2653 and 0.3411 hartree, each within one fiftieth of the matched depth in the table.

Extrapolated to $\varepsilon$, the same lines give
\begin{equation}
A_0^{\rm lin}(\varepsilon)=0.3075\ \text{hartree},\qquad
A_1^{\rm lin}(\varepsilon)=0.3512\ \text{hartree},
\end{equation}
which are 8.37 eV and 9.56 eV. Solving \eqref{gen} at $\varepsilon$ with the assumed defects gives $A_0(\varepsilon)=0.3071$ hartree and $A_1(\varepsilon)=0.3479$ hartree. The differences $A_l(\varepsilon)-A_l^{\rm lin}(\varepsilon)$, which are the remainders \eqref{rem}, are −3.9 × 10⁻⁴ hartree for s and −0.0033 hartree for p.